# Effective-mode energy and Huang–Rhys factor of a displaced harmonic lattice, part 2

When a defect changes its electronic state from $i$ to $f$, the atomic equilibrium positions move. The question is what survives when all the vibrational modes are replaced by one effective mode along the straight path between the minima. Both surfaces are harmonic, with the same normal modes and frequencies $\omega_k>0$:

$$V_i=\tfrac12\sum_k\omega_k^2Q_k^2,\qquad V_f=\varepsilon_0+\tfrac12\sum_k\omega_k^2(Q_k-q_k)^2 .$$

Here $Q_k$ is a mass-weighted coordinate with momentum $P_k$, $q_k$ is the displacement of the minimum, and $\varepsilon_0$ is the zero-phonon energy. Formulas use $\hbar=1$; $k_B$ is Boltzmann's constant and $T$ the temperature. The relaxation energy and Huang–Rhys factors are

$$E=\tfrac12\sum_k\omega_k^2q_k^2,\qquad S_k=\tfrac12\omega_kq_k^2,\qquad S=\sum_kS_k .$$

At zero temperature the zero-phonon weight is $e^{-S}$. For one mode the lowering operator is

$$b=\sqrt{\frac{\omega}{2}}\left(Q+\frac{iP}{\omega}\right).$$

Averages use displacement weights:

$$\Delta Q^2=\sum_kq_k^2,\qquad p_k=\frac{q_k^2}{\Delta Q^2},\qquad \langle g(\omega)\rangle=\sum_kp_kg(\omega_k).$$

The effective mode has displacement $\Delta Q$ and frequency $\Omega=\langle\omega^2\rangle^{1/2}$. It satisfies the energy identity $\tfrac12\Omega^2\Delta Q^2=E$ and the inequality $S_{\rm eff}=\tfrac12\Omega\Delta Q^2\ge S$, with equality if and only if all displaced modes have the same frequency. An energy scan along the path gives $\Delta Q$, $E$ and $\Omega$, but not $S$. A single oscillator of frequency $E/S$ can reproduce $E$ and $S$, but not $\Delta Q$ as well unless equality holds.

If all displaced modes lie between $a$ and $c$, then

$$\frac{S_{\rm eff}}{S}\le\frac{a+c}{2\sqrt{ac}} ,$$

reached with weight $a/(a+c)$ at $c$ and the rest at $a$.

The worked example has four groups of modes with phonon energies 20, 35, 70 and 85 meV and displacements 1.2, 0.9, 0.5 and 0.3 amu$^{1/2}$ Å. These are round model values in the rough regime of a carbon acceptor on a nitrogen site in GaN. In these units, with $u=\hbar^2/(\mathrm{amu\,Å^2})=4.1802$ meV,

$$S_k=\frac{\omega_kq_k^2}{2u},\qquad E_k=\frac{\omega_k^2q_k^2}{2u}.$$

The results are $E=411.9$ meV, $S=9.844$, $\Omega=36.46$ meV and $S_{\rm eff}=11.30$, an excess of 15%.

### The mean and width of the optical line

Assume that the electronic transition moment does not depend on the nuclear coordinates. Let $h_i$ and $h_f$ be the vibrational Hamiltonians of the two surfaces, including $\varepsilon_0$ in $h_f$. Starting from a vibrational eigenstate $|n\rangle$ with energy $\epsilon_n$, the probability of the final state $|m'\rangle$ with energy $\epsilon'_m$ is $|\langle m'|n\rangle|^2$. Completeness gives the first two moments of the transition energy:

$$\sum_m|\langle m'|n\rangle|^2(\epsilon'_m-\epsilon_n)=\langle n|h_f-h_i|n\rangle,$$

$$\sum_m|\langle m'|n\rangle|^2(\epsilon'_m-\epsilon_n)^2=\langle n|(h_f-h_i)^2|n\rangle .$$

The second line follows because $(h_f-\epsilon_n)|n\rangle=(h_f-h_i)|n\rangle$, and the left side is the squared norm of this vector. Kinetic energies cancel in the difference:

$$h_f-h_i=\varepsilon_0+E-\sum_k\omega_k^2q_kQ_k .$$

In thermal equilibrium the mean of $Q_k$ is zero. The mean absorption energy is therefore $\varepsilon_0+E$. Reversing the roles of the two surfaces gives a mean emission energy $\varepsilon_0-E$. The photon-frequency factors that multiply measured intensities are left out.

Different modes fluctuate independently, so their variances add. The mean phonon occupation is $\bar n_k=1/(e^{\omega_k/k_BT}-1)$. Half the mean oscillator energy is potential energy, hence the thermal mean of $Q_k^2$ is

$$\frac{\bar n_k+\tfrac12}{\omega_k}=\frac{1}{2\omega_k}\coth\frac{\omega_k}{2k_BT}.$$

The line variance is

$$\sigma^2=\sum_k\frac{\omega_k^4q_k^2}{2\omega_k}\coth\frac{\omega_k}{2k_BT}=\sum_kS_k\omega_k^2\coth\frac{\omega_k}{2k_BT}.$$

At zero temperature $\coth\to1$, and the example gives $\sigma=149.7$ meV. The effective mode gives $\sqrt{11.296}\times36.463=122.6$ meV. It has too many phonons and still gives too narrow a line, because the width gives more weight to stiff modes.

Replacing the frequency by $E/S=41.84$ meV restores $S$, but not the width. That oscillator has $\sigma=\sqrt{9.844}\times41.84=131.3$ meV. The variance is $S$ times the $S_k$-weighted mean of $\omega_k^2$, which cannot be less than $S(E/S)^2$.

### The thermal zero-phonon exponent

For one mode the operator that displaces a state by $q$ is $D=e^{-iqP}=e^{\sqrt S(b^\dagger-b)}$. Put $A=\sqrt S\,b^\dagger$ and $B=-\sqrt S\,b$. Then $[A,B]=S$, a number.

Let $F(t)=e^{tA}e^{tB}$. Since $e^{tA}Be^{-tA}=B+tS$, one has $F'(t)=(A+B+tS)F(t)$. With $F(0)=1$, integration to $t=1$ gives $e^Ae^B=e^{A+B+S/2}$, or

$$D=e^{-S/2}e^{\sqrt S\,b^\dagger}e^{-\sqrt S\,b}.$$

In the thermal average, only terms with equal powers of $b^\dagger$ and $b$ remain. Write $z=e^{-\omega/k_BT}$ and $\bar n=z/(1-z)$. For each power $m$,

$$(1-z)\sum_{n\ge m}z^n\frac{n!}{(n-m)!}=m!\left(\frac z{1-z}\right)^m=m!\,\bar n^m .$$

The sum follows by differentiating the geometric series $m$ times. Hence

$$\operatorname{Tr}(\rho D)=e^{-S/2}\sum_m\frac{(-S)^m}{(m!)^2}m!\,\bar n^m=e^{-S(\bar n+1/2)},$$

where $\rho$ is the thermal density matrix. Squaring and multiplying over modes gives $e^{-W}$, with the Debye–Waller exponent

$$W=\sum_kS_k(2\bar n_k+1)=\sum_kS_k\coth\frac{\omega_k}{2k_BT}.$$

At $T=0$ this is the zero-phonon exponent $S$. At finite temperature a distinction is needed. The probability of leaving the occupation of one mode unchanged is the average of $|\langle n|D|n\rangle|^2$, whereas $e^{-W}$ contains the square of an average. For small $S_k$ both are $1-S_k(2\bar n_k+1)$ to first order. They agree for the whole lattice when $S$ is spread over many modes with small individual $S_k$ and bounded occupations. Each of the four groups is therefore read as many modes of nearly equal frequency. Dividing a group in this way leaves the sums for $E$, $S$, $W$ and $\sigma^2$ unchanged. At finite temperature, however, one mode of a group can gain a phonon while another loses one, at almost no cost in energy. Such transitions lie close to the zero-phonon energy but are not counted in $e^{-W}$. In this example at 300 K they outweigh $e^{-W}$ by about four orders of magnitude, so $e^{-W}$ must not be read as the whole intensity near that energy.

### Does the inequality survive heating?

The factor $\coth$ favours soft modes, so the zero-temperature proof is not enough. A series reveals the needed curvature. The Fourier cosine coefficients of $\cosh(r\theta)$ on $[-\pi,\pi]$ are

$$\frac1\pi\int_{-\pi}^{\pi}\cosh(r\theta)\cos(n\theta)\,d\theta=\frac{2r(-1)^n\sinh(\pi r)}{\pi(r^2+n^2)} .$$

The periodic continuation is continuous and piecewise smooth, so the series may be evaluated at $\theta=\pi$. There $\cos n\pi=(-1)^n$. Division by $\sinh(\pi r)$, multiplication by $\pi r$ and the substitution $y=\pi r$ give

$$y\coth y=1+2\sum_{n=1}^{\infty}\frac{y^2}{y^2+n^2\pi^2}.$$

Set $x=\omega^2$ and $c_n=(2\pi nk_BT)^2$. Then

$$G(x)=\omega\coth\frac{\omega}{2k_BT}=2k_BT\left[1+2\sum_n\frac{x}{x+c_n}\right].$$

Each fraction has second derivative $-2c_n/(x+c_n)^3<0$, so $G$ is concave: its graph lies below any tangent. Averaging the tangent inequality at $x=\Omega^2$ removes the linear term, because $\langle\omega^2\rangle=\Omega^2$. Therefore $\langle G(\omega^2)\rangle\le G(\Omega^2)$, and

$$W=\tfrac12\Delta Q^2\langle G(\omega^2)\rangle\le\tfrac12\Delta Q^2G(\Omega^2)=W_{\rm eff}.$$

The same argument applies to the width in the opposite direction. Its variance is $\tfrac12\Delta Q^2\langle xG(x)\rangle$. The curved terms are now

$$\frac{x^2}{x+c_n}=x-c_n+\frac{c_n^2}{x+c_n},$$

with positive second derivative $2c_n^2/(x+c_n)^3$. The effective mode thus never overestimates $\sigma$ at finite temperature. At $T=0$ the functions are $\sqrt x$ and $x^{3/2}$, with the same respective curvatures. Equality again requires equal frequencies on the displaced modes.

In the high-temperature limit $\coth y\to1/y$. Then $W$ approaches $k_BT\Delta Q^2$ and $\sigma^2$ approaches $2k_BTE$. The effective mode reproduces both limiting forms.

At 300 K, $k_BT=25.85$ meV. The example gives $W=18.48$ and $W_{\rm eff}=18.59$, a difference of 0.6% relative to the mode sum. The close agreement has a reason beyond the leading limit. Dividing the power series of $y\cosh y$ by that of $\sinh y$ gives $y\coth y=1+y^2/3-y^4/45+\cdots$. The $y^2$ term depends linearly on $\omega^2$, so it also agrees; the difference begins with $y^4$.

The width has an extra factor $\omega^2$, and its difference begins one term earlier. Its values at 300 K are 172 meV for the mode sum and 157 meV for the effective mode. Heating has nearly removed the error in $W$, but not that in the width. Nor does the agreement in $W$ extend to the total weight of the transitions that leave the phonon number of each group unchanged. For this weight the effective mode gives about ten times the value of the four groups at 300 K. That factor is not the ratio of the whole intensities near the zero-phonon energy. Exchanges between groups, such as two 35 meV quanta for one of 70 meV, also contribute there, and the ratio then depends on the energy window. For these four sharp frequencies it is about 5 for exactly zero net phonon energy and about 0.8 for a window of $\pm18$ meV, so even the direction of the error is not fixed.

### What the worked example leaves out

GaN is polar, and a finite cell omits part of the long-range lattice response to a change of defect charge. Estimate this part by a continuum outside radius $R$. At fixed charge $e$, the electric energy density in SI units is $e^2/(32\pi^2\varepsilon_{\rm vac}\epsilon r^4)$, where $\epsilon$ is the relative permittivity. It falls when the slow ionic response changes $\epsilon$ from $\epsilon_\infty$ to $\epsilon_s$. Integration over $4\pi r^2\,dr$ from $R$ to infinity gives

$$E_{\rm pol}=\frac{e^2}{8\pi\varepsilon_{\rm vac}R}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

With $R=0.8$ nm and the rough values $\epsilon_\infty=5.4$ and $\epsilon_s=9.5$, this is 72 meV. Assigned to a 90 meV longitudinal optical phonon, it adds 0.80 to $S$. The totals become $S=10.64$ and $S_{\rm eff}=12.42$, so the ratio rises from 1.147 to 1.167. This estimate assumes that the response inside the sphere is complete. A periodic charged cell with a compensating background also weakens the field inside the cell, and so omits more. For a point charge in a cube of side $L$, replace $1/R$ by $2.837/L$, with the Madelung constant of the simple cubic lattice. A cube with the volume of the sphere, about 190 atoms, then omits 127 meV, and the ratio becomes 1.177. The value of 72 meV corresponds to a cube of about 1000 atoms.

Next let the upper surface have all its frequencies reduced by 10%, with displacements held fixed. Its relaxation energy becomes $0.81\times411.9=333.6$ meV. The energy identity and the inequality for $\tfrac12\sum_k\omega_kq_k^2$ still hold on each surface with its own frequencies. The zero-phonon weight, however, is no longer $e^{-S}$. For frequencies $\omega$ and $\omega'$, the overlap of two Gaussian ground states, after completing the square, gives

$$|\langle0|0'\rangle|^2=\frac{2\sqrt{\omega\omega'}}{\omega+\omega'}\exp\left(-\frac{\omega\omega'q^2}{\omega+\omega'}\right).$$

With one oscillator per group, the zero-temperature exponent becomes 9.33 for the four groups and 10.70 for the effective mode. The factor before the exponential adds only 0.0014 per oscillator here, but it does so even for an undisplaced one. Unlike $S$, this exponent therefore grows when a group is divided into many modes that all soften. If the normal-mode directions also change, this product formula fails; that mixing is not sized here.

Anharmonicity can alter the energy itself. Use a Morse curve $\mathcal D(1-e^{-\alpha s})^2$ along the path, with the harmonic curvature at its minimum. Then $2\mathcal D\alpha^2=\Omega^2$ and $\alpha\Delta Q=\sqrt{E/\mathcal D}$. A rough depth of 9 eV, representing four bonds, gives 0.214 for this product. The energy is 334 meV in the stretching direction and 512 meV in compression, or 19% below and 24% above the harmonic value. These are model estimates, not bounds for GaN.

### The example beside the real defect

The chosen zero-phonon energy of 2.60 eV corresponds to 477 nm. Without the polar term, the mean emission energy is $2.60-0.412=2.19$ eV, equivalent to 567 nm. The estimated 72 meV of polar relaxation would lower it to 2.12 eV. Both values lie in the region of the broad yellow emission of GaN, roughly 2.2 eV, for which the carbon acceptor is a candidate source. They are means of the vibrational overlap distribution, not band maxima. With the emission weighted by the cube of the photon energy, the four groups without the polar term give a mean of 2.22 eV at zero temperature and a maximum near 2.25 eV. The parameters were chosen in that regime, so the agreement does not test the model. A real crystal has a continuous phonon spectrum, and the division among four groups affects the 15% excess. If all four bonds stretch or all four compress, the estimated anharmonic change of $E$, 19% or 24%, is larger in relative terms than the 15% effective-mode error in $S$. On a path that stretches some bonds and compresses others, the changes partly cancel and the total can be much smaller.

For the unweighted mean emission energy on nearly harmonic surfaces, the zero-phonon energy, $\Delta Q$ and $\Omega$ are sufficient, provided $\Omega$ belongs to the surface on which the emission ends. With the upper frequencies reduced by 10% and one oscillator per group, the mean lies about 412 meV below the zero-phonon line at zero temperature and 417 meV at 300 K, not 334 meV. The mean weighted by the cube of the photon energy also depends on the width: at zero temperature it is 2.218 eV for the four groups and 2.208 eV for the effective mode. A low-temperature zero-phonon weight needs $S$, and hence the mean frequency $\langle\omega\rangle$ weighted by the squared displacements, which the path does not supply. A one-dimensional capture calculation built from the same path inherits $S_{\rm eff}$ in its vibrational overlaps. The inequality alone does not determine the sign of the error in its capture rate, because that rate also depends on the energy to be dissipated and on the electronic coupling. The main calculated values are collected in the numerical output below.

## Computed values

```
hbar^2/(amu A^2) = 4.1802 meV
mode 1: quantum 20 meV, q 1.2 amu^1/2 A, p 0.5560, S 3.445, E 68.9 meV
mode 2: quantum 35 meV, q 0.9 amu^1/2 A, p 0.3127, S 3.391, E 118.7 meV
mode 3: quantum 70 meV, q 0.5 amu^1/2 A, p 0.0965, S 2.093, E 146.5 meV
mode 4: quantum 85 meV, q 0.3 amu^1/2 A, p 0.0347, S 0.915, E 77.8 meV
total displacement = 1.6093 amu^1/2 A
total displacement squared = 2.590 amu A^2
weighted mean quantum = 31.776 meV
weighted standard deviation of quanta = 17.883 meV
effective quantum (rms) = 36.463 meV
relaxation energy, mode sum = 411.89 meV
relaxation energy, effective mode = 411.89 meV
relaxation energy = 0.015137 hartree
S, mode sum = 9.844 (dimensionless)
S, effective mode = 11.296 (dimensionless)
S excess = 1.452; ratio = 1.1475 (dimensionless)
largest ratio for quanta 20 to 85 meV = 1.2733
weight of upper mode at largest ratio = 0.1905
0 K zero-phonon weight, modes = 5.306e-05
0 K zero-phonon weight, effective = 1.242e-05
zero-phonon weight, effective/modes = 0.234
zero-phonon energy = 2.60 eV = 476.9 nm
mean emission energy = 2.188 eV; equivalent 566.6 nm
kT at 300 K = 25.852 meV
0 K Debye-Waller exponent: modes 9.844, effective 11.296, ratio 1.1475
0 K line standard deviation: modes 149.67 meV, effective 122.55 meV
300 K Debye-Waller exponent: modes 18.476, effective 18.589, ratio 1.0061
300 K line standard deviation: modes 172.14 meV, effective 157.21 meV
mode keeping E and S: quantum 41.841 meV, q 1.4025 amu^1/2 A
polar inputs: radius 0.8 nm, eps_inf 5.4, eps_0 9.5, LO quantum 90 meV
neglected polar relaxation = 71.9 meV; S = 0.799
with polar mode: S 10.643, S_eff 12.417, ratio 1.1666
upper frequencies times 0.9: upper-surface E = 333.6 meV
softened 0-0 exponent: modes 9.332, effective 10.703
Morse depth = 9.0 eV; reduced displacement = 0.2139
Morse E: stretch 333.8 meV (-19.0 %), compression 512.1 meV (+24.3 %)
```
